# Why Hartree-Fock energies converge faster with basis size than correlation energies: test program

```python
# Result under test: Hartree-Fock (HF) basis errors fall like exp(-pi sqrt(3 n))
# for n optimized even-tempered Gaussians, hence like exp(-a sqrt X) if n grows
# as X, while pair-correlation errors fall like X^-3 because of the kink at
# r12 = 0.
# Symbols: X cardinal number, l angular momentum, A = (3/8) int P^4 r dr with P
# the radial 1s function, N number of complete orbital shells.
# Internal units: hartree and bohr; conversions come from scipy.constants.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import minimize, brentq
from scipy.special import eval_genlaguerre, gammaln
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
HARTREE_J = const.physical_constants["Hartree energy"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]


def three_point_limit(energies, g):
    """Limit E and decay a of E + B exp(-a g(X)) through X = 2, 3, 4."""
    e2, e3, e4 = energies
    g2, g3, g4 = g(2.0), g(3.0), g(4.0)
    target = np.log((e2 - e3) / (e3 - e4))

    def mismatch(a):
        top = 1 - np.exp(-a * (g3 - g2))
        bottom = 1 - np.exp(-a * (g4 - g3))
        return a * (g3 - g2) + np.log(top / bottom) - target
    a = brentq(mismatch, 1e-3, 80.0)
    q = np.exp(-a * (g4 - g3))
    return e4 - (e3 - e4) * q / (1 - q), a


# ---- One electron and a point charge +e: optimized even-tempered Gaussians ----
def log_error(params, n):
    if params[1] < 0.3:
        return 10.0
    a = np.exp(params[0] + params[1] * np.arange(n))
    total, product = a[:, None] + a, a[:, None] * a
    S = (2 * np.sqrt(product) / total) ** 1.5
    H = S * (3 * product / total - 2 * np.sqrt(total / np.pi))
    scale = 1 / np.sqrt(np.diag(H + S))
    S = S * scale[:, None] * scale
    H = H * scale[:, None] * scale
    c = eigh(S, H + S)[1][:, -1]
    return np.log(max(c @ H @ c / (c @ S @ c) + 0.5, 1e-15))


one_error = {}
print("One electron, point charge +e: n Gaussians, energy error")
for n in (4, 6, 9, 12, 16):
    start = [np.log(0.05), 2 * np.pi / np.sqrt(3 * n)]
    best = minimize(log_error, start, args=(n,), method="Nelder-Mead",
                    options=dict(xatol=1e-4, fatol=1e-6, maxiter=400))
    one_error[n] = np.exp(best.fun)
    print(f"  n={n:2d} error={one_error[n]:.3e} hartree,"
          f" exponent ratio={np.exp(best.x[1]):.3f}")
fit_n = np.array([6, 9, 12, 16])
decay = -np.polyfit(np.sqrt(fit_n), [np.log(one_error[n]) for n in fit_n], 1)[0]
decay_theory = np.pi * np.sqrt(3)
print(f"Decay per sqrt(n): fitted {decay:.3f}, theory {decay_theory:.3f}")
# Slowly varying prefactors shift a slope measured at finite n.
assert abs(decay / decay_theory - 1) < 0.20
model = [-0.5 + one_error[n] for n in (6, 9, 12)]
model_exp, _ = three_point_limit(model, lambda x: x)
model_sqrt, _ = three_point_limit(model, np.sqrt)
print("Model limits from n=6,9,12 (X=n/3), error against -1/2 hartree:")
print(f"  exp(-aX): {model_exp + 0.5:.3e}; exp(-a sqrt X):"
      f" {model_sqrt + 0.5:.3e} hartree")
assert abs(model_sqrt + 0.5) < abs(model_exp + 0.5) < one_error[12]

# ---- Hydrogenic 1s pair: second-order double excitations, wave by wave ----
ORDER, ELEMENTS, RADIAL, LMAX = 16, 40, 40, 10
t, w = np.polynomial.legendre.leggauss(ORDER)
vander = np.polynomial.legendre.legvander(t, ORDER)
k = np.arange(ORDER)
primitive = np.empty((ORDER, ORDER))
primitive[:, 0] = t + 1
primitive[:, 1:] = (vander[:, 2:] - vander[:, :-2]) / (2 * k[1:] + 1)
cumulative = primitive @ ((k[:, None] + 0.5) * vander[:, :ORDER].T * w)
edges = 70.0 * np.linspace(0, 1, ELEMENTS + 1) ** 2
half = np.diff(edges) / 2
r = ((edges[:-1] + half)[:, None] + half[:, None] * t).ravel()
weight = (half[:, None] * w).ravel()
P1s = 2 * r * np.exp(-r)


def radial_problem(l):
    """Virtual orbital energies and repulsion integrals for wave l."""
    zeta, alpha = 2 + 0.8 * l, 2 * l + 2
    x = 2 * zeta * r
    phi, dphi = [], []
    for m in range(RADIAL):
        log_norm = 0.5 * (np.log(2 * zeta) + gammaln(m + 1)
                          - gammaln(m + alpha + 1))
        envelope = np.exp(log_norm + (l + 1) * np.log(x) - x / 2)
        lag = eval_genlaguerre(m, alpha, x)
        dlag = -eval_genlaguerre(m - 1, alpha + 1, x) if m else 0 * x
        phi.append(envelope * lag)
        dphi.append(2 * zeta * envelope * (((l + 1) / x - 0.5) * lag + dlag))
    phi, dphi = np.array(phi), np.array(dphi)
    assert np.abs((phi * weight) @ phi.T - np.eye(RADIAL)).max() < 1e-7
    potential = l * (l + 1) / (2 * r**2) - 1 / r
    h = 0.5 * (dphi * weight) @ dphi.T + (phi * weight * potential) @ phi.T
    F = phi * P1s
    G = (F * r**l).reshape(RADIAL, ELEMENTS, ORDER)
    whole = (G @ w) * half
    before = np.cumsum(whole, axis=1) - whole
    inner = before[:, :, None] + half[None, :, None] * (G @ cumulative.T)
    part = (F * weight / r**(l + 1)) @ inner.reshape(RADIAL, -1).T
    eps, C = np.linalg.eigh((h + h.T) / 2)
    W = C.T @ (part + part.T) @ C
    if l == 0:
        assert abs(eps[0] + 0.5) < 1e-8
        eps, W = eps[1:], W[1:, 1:]
    return eps, W


def pair_energy(eps, W, l):
    return -np.sum(W**2 / (eps[:, None] + eps + 1)) / (2 * l + 1)


waves = [radial_problem(l) for l in range(LMAX + 1)]
wave_energy = np.array([pair_energy(*waves[l], l) for l in range(LMAX + 1)])
A = 0.375 * np.sum(weight * P1s**4 * r)
print(f"Pair model: A = {A:.6f} (dimensionless)")
for l in (1, 2, 4, 7, 10):
    print(f"  l={l:2d} energy={wave_energy[l]:.4e} hartree,"
          f" times -(l+1/2)^4: {-wave_energy[l] * (l + 0.5)**4:.5f}")
# The next term is smaller by (l+1/2)^-2, about one percent at l = 10.
assert abs(-wave_energy[10] * 10.5**4 / A - 1) < 0.025
beyond = -A / 3 / (LMAX + 1)**3
tail_sum = wave_energy[6:].sum() + beyond
tail_law = -A / 3 / 6**3
print(f"Missing energy for l>5: sum {tail_sum:.4e}, law {tail_law:.4e} hartree")
assert abs(tail_sum / tail_law - 1) < 0.05
complete = wave_energy.sum() + beyond

natural = []
for eps, W in waves:
    value, vector = np.linalg.eigh(W / (eps[:, None] + eps + 1))
    natural.append(vector[:, np.argsort(-np.abs(value))])
shell_error = {}
print(f"Complete pair energy {complete:.6f} hartree; error with N shells:")
for N in (2, 3, 4, 5, 7, 10):
    energy = 0.0
    for l in range(N):
        eps, W = waves[l]
        U = natural[l][:, :N - max(l, 1)]
        small_eps, rotation = np.linalg.eigh(U.T @ (eps[:, None] * U))
        U = U @ rotation
        energy += pair_energy(small_eps, U.T @ W @ U, l)
    shell_error[N] = energy - complete
    print(f"  N={N:2d} error={shell_error[N]:.4e} hartree,"
          f" times N^3: {shell_error[N] * N**3:.4f}")
power = np.log(shell_error[5] / shell_error[10]) / np.log(2)
print(f"Power of 1/N between N=5 and N=10: {power:.3f}")
assert 2.5 < power < 3.5

# ---- Li2: large even-tempered HF reference, using only m = 0 functions ----
DISTANCE = 2.70  # angstrom, chosen
geometry = f"Li 0 0 0; Li 0 0 {DISTANCE}"
s_set = [[0, [0.016 * 2.45**i, 1.0]] for i in range(18)]
big_set = (s_set + [[1, [0.020 * 2.5**i, 1.0]] for i in range(7)]
           + [[2, [0.060 * 2.7**i, 1.0]] for i in range(3)]
           + [[3, [0.100 * 2.8**i, 1.0]] for i in range(2)])
big = gto.M(atom=geometry, basis={"Li": big_set}, verbose=0)
overlap = big.intor("int1e_ovlp")
core = big.intor("int1e_kin") + big.intor("int1e_nuc")
repulsion = big.intor("int2e", aosym="s8")
offset = big.ao_loc_nr()
shell_l = np.array([big.bas_angular(i) for i in range(big.nbas)])
# p functions are ordered x, y, z; higher ones run from m = -l to m = l.
axial = np.array([offset[i] + (2 if l == 1 else l)
                  for i, l in enumerate(shell_l)])


def axial_hf(lmax):
    chosen = axial[shell_l <= lmax]
    size = len(chosen)
    i, j = np.tril_indices(size)
    pair = chosen[i].astype(np.int64) * (chosen[i] + 1) // 2 + chosen[j]
    p, q = np.tril_indices(len(pair))
    eri = repulsion[pair[p] * (pair[p] + 1) // 2 + pair[q]]
    S, h = overlap[np.ix_(chosen, chosen)], core[np.ix_(chosen, chosen)]
    holder = gto.M(verbose=0)
    holder.nelectron = 6
    holder.incore_anyway = True
    mf = scf.RHF(holder)
    mf.chkfile = None
    mf.get_hcore = lambda *args: h
    mf.get_ovlp = lambda *args: S
    mf.energy_nuc = lambda *args: big.energy_nuc()
    mf._eri = eri
    mf.conv_tol, mf.max_cycle = 1e-10, 100
    C = eigh(h, S)[1][:, :3]
    energy = mf.kernel(2 * C @ C.T)
    assert mf.converged
    return energy


ladder = [axial_hf(lmax) for lmax in range(4)]
del repulsion
reference = ladder[-1]
gains = -np.diff(ladder)
print(f"Li2 at {DISTANCE * 1e-10:.3e} m ({DISTANCE * 1e-10 / BOHR_M:.4f} bohr)")
print(f"HF reference: {reference:.7f} hartree = {reference * HARTREE_J:.6e} J")
print("HF lowering on adding p, d, f: "
      + ", ".join(f"{g:.3e}" for g in gains) + " hartree")
assert gains[0] > gains[1] > gains[2] > 0


def lithium_atom(basis):
    mol = gto.M(atom="Li 0 0 0", basis=basis, spin=1, verbose=0)
    mf = scf.ROHF(mol)
    mf.conv_tol = 1e-10
    energy = mf.kernel()
    assert mf.converged
    return energy


atom_reference = lithium_atom({"Li": s_set})
print(f"Li atom HF reference: {atom_reference:.7f} hartree")
hf, corr = [], []
for X, letter in ((2, "d"), (3, "t"), (4, "q")):
    name = f"cc-pv{letter}z"
    mol = gto.M(atom=geometry, basis=name, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    hf.append(mf.kernel())
    assert mf.converged
    corr.append(mp.MP2(mf, frozen=2).kernel()[0])
    exponents = {a for b in range(mol.nbas) if mol.bas_angular(b) == 0
                 for a in mol.bas_exp(b)}
    atom_error = 2 * (lithium_atom(name) - atom_reference)
    print(f"X={X} HF={hf[-1]:.7f} MP2 corr={corr[-1]:.7f} hartree")
    print(f"  HF above reference={hf[-1] - reference:.3e}, two Li atoms"
          f" {atom_error:.3e} hartree")
    print(f"  s primitives={len(exponents)},"
          f" largest exponent={max(exponents):.1f} bohr^-2")
assert hf[0] > hf[1] > hf[2] > reference

limit_exp, a_exp = three_point_limit(hf, lambda x: x)
limit_sqrt, a_sqrt = three_point_limit(hf, np.sqrt)
for label, limit, a in (("exp(-aX)", limit_exp, a_exp),
                        ("exp(-a sqrt X)", limit_sqrt, a_sqrt)):
    print(f"Li2 HF limit, {label}: {limit:.7f} hartree, a={a:.3f},"
          f" minus reference {limit - reference:.3e} hartree")
hf_ratio = (hf[1] - hf[2]) / (hf[0] - hf[1])
corr_ratio = (corr[1] - corr[2]) / (corr[0] - corr[1])
cubic_ratio = (3**-3 - 4**-3) / (2**-3 - 3**-3)
print(f"Step ratio (3 to 4)/(2 to 3): HF {hf_ratio:.4f}, MP2 {corr_ratio:.4f},"
      f" X^-3 law {cubic_ratio:.4f}")
corr_23 = (27 * corr[1] - 8 * corr[0]) / 19
corr_34 = (64 * corr[2] - 27 * corr[1]) / 37
print(f"MP2 limit by X^-3: from X=2,3 {corr_23:.7f},"
      f" from X=3,4 {corr_34:.7f} hartree")
print(f"MP2 limit from X=3,4: {corr_34 * HARTREE_J:.5e} J")
print("done: every assertion held")
```

It prints:

```
One electron, point charge +e: n Gaussians, energy error
  n= 4 error=1.248e-03 hartree, exponent ratio=4.074
  n= 6 error=1.595e-04 hartree, exponent ratio=3.258
  n= 9 error=1.102e-05 hartree, exponent ratio=2.703
  n=12 error=1.061e-06 hartree, exponent ratio=2.413
  n=16 error=7.171e-08 hartree, exponent ratio=2.180
Decay per sqrt(n): fitted 4.976, theory 5.441
Model limits from n=6,9,12 (X=n/3), error against -1/2 hartree:
  exp(-aX): 3.447e-07; exp(-a sqrt X): -1.202e-07 hartree
Pair model: A = 0.175781 (dimensionless)
  l= 1 energy=-2.6495e-02 hartree, times -(l+1/2)^4: 0.13413
  l= 2 energy=-3.9060e-03 hartree, times -(l+1/2)^4: 0.15258
  l= 4 energy=-4.0603e-04 hartree, times -(l+1/2)^4: 0.16650
  l= 7 energy=-5.4356e-05 hartree, times -(l+1/2)^4: 0.17199
  l=10 energy=-1.4278e-05 hartree, times -(l+1/2)^4: 0.17354
Missing energy for l>5: sum -2.6275e-04, law -2.7127e-04 hartree
Complete pair energy -0.046663 hartree; error with N shells:
  N= 2 error=1.0266e-02 hartree, times N^3: 0.0821
  N= 3 error=3.7715e-03 hartree, times N^3: 0.1018
  N= 4 error=1.7791e-03 hartree, times N^3: 0.1139
  N= 5 error=9.7527e-04 hartree, times N^3: 0.1219
  N= 7 error=3.8465e-04 hartree, times N^3: 0.1319
  N=10 error=1.4000e-04 hartree, times N^3: 0.1400
Power of 1/N between N=5 and N=10: 2.800
Li2 at 2.700e-10 m (5.1023 bohr)
HF reference: -14.8717020 hartree = -6.483682e-17 J
HF lowering on adding p, d, f: 1.002e-02, 9.502e-05, 3.355e-06 hartree
Li atom HF reference: -7.4327195 hartree
X=2 HF=-14.8696981 MP2 corr=-0.0191435 hartree
  HF above reference=2.004e-03, two Li atoms 5.992e-04 hartree
  s primitives=9, largest exponent=1469.0 bohr^-2
X=3 HF=-14.8714944 MP2 corr=-0.0210324 hartree
  HF above reference=2.077e-04, two Li atoms 8.128e-05 hartree
  s primitives=11, largest exponent=5988.0 bohr^-2
X=4 HF=-14.8716384 MP2 corr=-0.0221338 hartree
  HF above reference=6.366e-05, two Li atoms 4.872e-05 hartree
  s primitives=12, largest exponent=6601.0 bohr^-2
Li2 HF limit, exp(-aX): -14.8716509 hartree, a=2.524, minus reference 5.111e-05 hartree
Li2 HF limit, exp(-a sqrt X): -14.8716587 hartree, a=7.800, minus reference 4.333e-05 hartree
Step ratio (3 to 4)/(2 to 3): HF 0.0802, MP2 0.5831, X^-3 law 0.2434
MP2 limit by X^-3: from X=2,3 -0.0218277, from X=3,4 -0.0229376 hartree
MP2 limit from X=3,4: -1.00002e-19 J
done: every assertion held
```
